\section*{Stronger Lattice Coupling Can Slow Carrier Capture at a Defect}

\section{The barrier}

\textbf{Q.} A deep level captures an electron by giving its energy to lattice vibrations. The more strongly the level is coupled to the lattice, the more easily it can do so. I therefore expect capture to speed up steadily with the coupling. Is that wrong?

\textbf{A.} It depends on which coupling you raise. One candidate is the electronic matrix element $V$ between the free and the captured state. In the golden-rule regime the rate is proportional to $|V|^2$, so raising $V$ helps. The other is the displacement of the lattice when the charge state changes. Its measure is the relaxation energy $\lambda$, released when the lattice relaxes around an electron captured at fixed atomic positions. Which do you mean?

\textbf{Q.} The second. Keep $V$ fixed, and the total energy released too. A larger $\lambda$ should still open the way to more phonons.

\textbf{A.} Let us find the barrier, first for one harmonic mode with the same frequency $\omega$ in both charge states. Let $x$ be the dimensionless displacement from the equilibrium of the empty defect, and $\Delta E>0$ the energy difference between the two relaxed states, with the free electron at the band edge. The energies before and after capture are
\begin{align}
U_i(x)&=\Delta E+\tfrac12\hbar\omega x^2,\\
U_f(x)&=\tfrac12\hbar\omega(x-x_0)^2 .
\end{align}
At $x=0$ the captured state lies above its own minimum by
\begin{equation}
\lambda=\tfrac12\hbar\omega x_0^2=S\hbar\omega ,
\end{equation}
where $S$ is the Huang--Rhys factor. Expand the square in $U_f$ and subtract. The terms in $x^2$ cancel:
\begin{equation}
U_i-U_f=\Delta E-\lambda+\hbar\omega x_0x .
\label{gap}
\end{equation}
For classical nuclei, capture takes place where this difference vanishes:
\begin{equation}
x_c=\frac{\lambda-\Delta E}{\hbar\omega x_0}.
\end{equation}
The barrier is the height of $U_i(x_c)$ above the minimum of $U_i$. With $\hbar\omega x_0^2=2\lambda$,
\begin{equation}
E_b=\tfrac12\hbar\omega x_c^2
=\frac{(\lambda-\Delta E)^2}{2\hbar\omega x_0^2}
=\frac{(\lambda-\Delta E)^2}{4\lambda}.
\label{barrier}
\end{equation}

\textbf{Q.} So the barrier disappears at $\lambda=\Delta E$ and then comes back?

\textbf{A.} Yes. Write $E_b=\lambda/4-\Delta E/2+\Delta E^2/(4\lambda)$ and differentiate at fixed $\Delta E$:
\begin{equation}
\frac{dE_b}{d\lambda}=\frac14\left(1-\frac{\Delta E^2}{\lambda^2}\right).
\label{slope}
\end{equation}
This is negative for $\lambda<\Delta E$, where a stronger coupling does lower the barrier, and positive for $\lambda>\Delta E$. For very large $\lambda$ the barrier approaches $\lambda/4-\Delta E/2$.

\textbf{Q.} What goes wrong physically on the strong-coupling side? The relaxed final state is just as low as before.

\textbf{A.} Look at (\ref{gap}) at $x=0$. The difference $\Delta E-\lambda$ is the depth of the level below the band edge while the lattice is still arranged for the empty defect. If $\lambda<\Delta E$, the level is in the gap, and a fluctuation must lift it to the band edge. If $\lambda>\Delta E$, the level starts inside the band and owes its final depth to relaxation that has not yet happened. A fluctuation must first pull it down to the edge, and the larger $\lambda$ is, the higher it starts.

\textbf{Q.} A real defect moves along many modes. Could it find a way round the barrier?

\textbf{A.} Not with linear coupling and unchanged frequencies. With modes $j$, crossing requires $\sum_j\hbar\omega_jx_{0j}x_j=\lambda-\Delta E$, where $\lambda=\frac12\sum_j\hbar\omega_jx_{0j}^2$. Minimize $\frac12\sum_j\hbar\omega_jx_j^2$ under this condition, with a Lagrange multiplier $\mu$. Each mode gives $x_j=\mu x_{0j}$. The condition then reads $2\lambda\mu=\lambda-\Delta E$, and the lowest crossing energy is $\mu^2\lambda=(\lambda-\Delta E)^2/(4\lambda)$. The total $\lambda$ decides.

\textbf{Q.} And if the frequency changes on capture?

\textbf{A.} The curves cross at $x=0$ when $U_f(0)=U_i(0)$, that is, when the relaxation energy on the final curve equals $\Delta E$. The zero stays, but the rest of the barrier curve changes. Take $\Delta E=0.60$ eV, $\hbar\omega=40$ meV, a relaxation energy of 1.2 eV and a final stiffness 0.8 times the initial one. Then $x_0^2=2(1.2)/(0.8\times0.04)=75$, and the crossing condition, in eV, is
\begin{equation}
0.016\,(x-8.66)^2=0.60+0.02\,x^2 .
\end{equation}
The root nearest zero is $x=2.10$, so $E_b=0.02\,x^2=0.088$ eV. Equal frequencies give 0.075 eV.

\textbf{Q.} Suppose I know the optical depth of the level instead of $\Delta E$.

\textbf{A.} Lifting the electron to the band edge from the relaxed captured state, at fixed $x=x_0$, costs $E_v=U_i(x_0)=\Delta E+\lambda$. At fixed $E_v$, put $\Delta E=E_v-\lambda$ into (\ref{barrier}) to get $E_b=(2\lambda-E_v)^2/(4\lambda)$. The zero is at $\lambda=E_v/2$, which is again $\lambda=\Delta E$. For $E_v=1.2$ eV it lies at 0.6 eV.

\section{From barrier to rate}

\textbf{Q.} A barrier is only an exponent. Is capture fastest where the barrier is zero?

\textbf{A.} For constant $V$, nearly. The golden rule contains the thermal average $F=\langle\delta(U_i-U_f)\rangle$. Classically $x$ has the distribution
\begin{equation}
P(x)=\sqrt{\frac{\hbar\omega}{2\pi kT}}\;e^{-\hbar\omega x^2/(2kT)} .
\end{equation}
Since $U_i-U_f=\hbar\omega x_0(x-x_c)$, the delta function gives $F=P(x_c)/(\hbar\omega x_0)$. Using $\hbar\omega x_0=\sqrt{2\lambda\hbar\omega}$,
\begin{equation}
F=\frac{e^{-E_b/kT}}{\sqrt{4\pi\lambda kT}},\qquad
C=\frac{2\pi}{\hbar}MF .
\label{classical}
\end{equation}
Here $C$ is the capture coefficient, the rate per empty defect divided by the electron density. For an electron spread over a volume $\Omega$, $|V|^2$ scales as $1/\Omega$, so $M=\Omega|V|^2$ is independent of $\Omega$. Spin and valley factors are absorbed in $M$.

Setting $d\ln F/d\lambda=0$ with (\ref{slope}) gives
\begin{equation}
-\frac1{2\lambda}-\frac1{4kT}\left(1-\frac{\Delta E^2}{\lambda^2}\right)=0 .
\end{equation}
Multiplication by $-4kT\lambda^2$ turns this into $\lambda^2+2kT\lambda-\Delta E^2=0$, whose positive root is
\begin{equation}
\lambda_*=\sqrt{\Delta E^2+(kT)^2}-kT .
\end{equation}
The prefactor $\lambda^{-1/2}$ moves the maximum below $\Delta E$ by about $kT$ when $kT\ll\Delta E$. For $\Delta E=0.60$ eV at 300 K, $\lambda_*=0.575$ eV.

\textbf{Q.} Nuclei tunnel. Perhaps that removes the slowdown.

\textbf{A.} It softens it. Let $a$ be the lowering operator of the initial oscillator, $N=a^\dagger a$, and $\bar n$ the mean phonon number. The final vibrational states are $|n'\rangle=D|n\rangle$, with $D=e^{\sqrt S(a^\dagger-a)}$, because $D$ shifts $x$ by $\sqrt{2S}=x_0$. Let $P_q$ be the thermal probability, computed from the squared overlaps $|\langle m|n'\rangle|^2$, that $n-m=q$. Its generating function is
\begin{equation}
\chi(\theta)=\sum_qP_qe^{iq\theta}
=\left\langle D\,e^{i\theta N}D^\dagger e^{-i\theta N}\right\rangle
=\left\langle e^Ae^B\right\rangle ,
\end{equation}
with $A=\sqrt S(a^\dagger-a)$ and $B=-\sqrt S(a^\dagger e^{i\theta}-ae^{-i\theta})$. Their commutator is the number $2iS\sin\theta$, so $e^Ae^B=e^{A+B}e^{iS\sin\theta}$. Moreover $A+B=\alpha a^\dagger-\alpha^*a$ with $\alpha=\sqrt S(1-e^{i\theta})$. This is $i$ times a linear combination of position and momentum, which has a Gaussian distribution of zero mean in thermal equilibrium. Hence
\begin{equation}
\langle e^{A+B}\rangle=e^{\langle(A+B)^2\rangle/2}
=e^{-|\alpha|^2(\bar n+1/2)},
\end{equation}
and with $|\alpha|^2=2S(1-\cos\theta)$,
\begin{equation}
\chi=\exp\!\left[-S(2\bar n+1)+S(\bar n+1)e^{i\theta}+S\bar n e^{-i\theta}\right].
\label{chi}
\end{equation}
Energy conservation requires $q=p=\Delta E/\hbar\omega$. Expand both exponentials and collect the terms in $e^{ip\theta}$:
\begin{align}
P_p&=e^{-S(2\bar n+1)}\sum_{k\ge0}
\frac{[S(\bar n+1)]^{p+k}(S\bar n)^k}{(p+k)!\,k!}\nonumber\\
&=e^{-S(2\bar n+1)}\left(\frac{\bar n+1}{\bar n}\right)^{p/2}
I_p\!\left(2S\sqrt{\bar n(\bar n+1)}\right).
\label{quantum}
\end{align}
The last step is the power series of the modified Bessel function $I_p$. A single mode gives discrete lines. I take $F=P_p/\hbar\omega$, which assumes that the spread of real mode frequencies smears each line over one phonon spacing.

At zero temperature $P_p=e^{-S}S^p/p!$, and $d\ln P_p/dS=-1+p/S$. The maximum is at $S=p$, or $\lambda=\Delta E$. The slowdown at stronger coupling survives even when there is no thermal energy to climb a barrier: the typical number of phonons has overshot the number needed.

\section{Numbers for a deep centre}

\textbf{Q.} How large is the effect at room temperature?

\textbf{A.} Consider electron capture by a neutral centre in n-type 4H-SiC, with $\Delta E=0.60$ eV, $\hbar\omega=40$ meV and $10^{16}$ electrons per cm$^3$. I choose a local coupling of 0.05 eV acting over 0.10 nm$^3$. Thus $M=(0.05)^2\times10^{-22}=2.5\times10^{-25}$ eV$^2$\,cm$^3$, held fixed while $\lambda$ varies. At $\lambda=0.6$ eV and 300 K, where $kT=25.85$ meV, (\ref{classical}) gives $F=(4\pi\times0.6\times0.02585)^{-1/2}=2.27$ eV$^{-1}$ and $C=5.4\times10^{-9}$ cm$^3$/s. The quantum values from (\ref{quantum}) are:

\begin{center}
\begin{tabular}{ccccc}
$\lambda$ & $E_b$ & $C$, 300 K & $C$, 500 K & $1/(Cn)$, 300 K\\
(eV) & (eV) & (cm$^3$/s) & (cm$^3$/s) & (ns)\\
0.2 & 0.200 & $3.9\times10^{-11}$ & $1.3\times10^{-10}$ & 2590\\
0.4 & 0.025 & $2.6\times10^{-9}$ & $2.8\times10^{-9}$ & 39\\
0.6 & 0 & $5.0\times10^{-9}$ & $4.1\times10^{-9}$ & 20\\
0.9 & 0.025 & $1.9\times10^{-9}$ & $2.0\times10^{-9}$ & 54\\
1.2 & 0.075 & $2.85\times10^{-10}$ & $5.6\times10^{-10}$ & 351\\
1.6 & 0.156 & $1.4\times10^{-11}$ & $7.8\times10^{-11}$ & 7340
\end{tabular}
\end{center}

Doubling $\lambda$ from 0.6 to 1.2 eV slows capture 17 times at 300 K. Going to 1.6 eV slows it about 360 times. The quantum maximum is at 0.583 eV. Dividing $C$ by the mean thermal speed, $1.79\times10^7$ cm/s, gives cross-sections of $2.8\times10^{-16}$ cm$^2$ at 0.6 eV and $7.6\times10^{-19}$ cm$^2$ at 1.6 eV. The full set of values is in the numerical output.

\textbf{Q.} The barriers at 0.4 and 0.9 eV are equal. Is that an accident?

\textbf{A.} No. Replace $\lambda$ by $\Delta E^2/\lambda$ in (\ref{barrier}):
\begin{equation}
\frac{(\Delta E^2/\lambda-\Delta E)^2}{4\Delta E^2/\lambda}
=\frac{\Delta E^2(\Delta E-\lambda)^2/\lambda^2}{4\Delta E^2/\lambda}
=E_b(\lambda).
\end{equation}
Here $0.4\times0.9=0.60^2$. A classical barrier alone therefore cannot tell you whether the coupling is weak or strong.

\textbf{Q.} Can I at least read the barrier from an Arrhenius plot of $C$?

\textbf{A.} Only with corrections. With $\beta=1/kT$, (\ref{classical}) gives $-d\ln C/d\beta=E_b-kT/2$. Between 300 and 500 K at $\lambda=1.6$ eV, the classical slope is 140 meV and the quantum slope 113 meV, against a barrier of 156 meV. At $\lambda=0.6$ eV the quantum slope is $-13$ meV: capture slows on heating, because the distribution of released energy broadens and its peak drops.

\textbf{Q.} Where does tunnelling matter most?

\textbf{A.} In this set, at weak coupling. At 300 K the ratio of quantum to classical $C$ is 9.4 at $\lambda=0.2$ eV, 0.92 at 0.6 eV and 1.7 at 1.6 eV. The cumulants of (\ref{chi}) explain the pattern. The phonon energy released has mean $\lambda$ and variance $\lambda\hbar\omega(2\bar n+1)=\lambda\hbar\omega\coth y$, with $y=\hbar\omega/2kT=0.774$. The classical variance is $2\lambda kT$, smaller by the factor $y\coth y=1.19$. A Gaussian with the quantum variance gives ratios of 3.2, 0.92 and 2.4. The third cumulant, $\lambda(\hbar\omega)^2>0$, skews the distribution towards high energy. To first order it multiplies the Gaussian by $1+\lambda(\hbar\omega)^2(u^3-3u)/(6\sigma^3)$, where $\sigma^2$ is the quantum variance and $u=(\Delta E-\lambda)/\sigma$. In the far tails, $|u|>\sqrt3$, this helps when $\Delta E>\lambda$, as at 0.2 eV, and hinders when $\Delta E<\lambda$, as at 1.6 eV, in line with the remaining differences there. Closer to the peak the sign is reversed.

\section{When the electronic coupling moves with the lattice}

\textbf{Q.} You kept $V$ constant. What if it depends on $x$?

\textbf{A.} Let $V=V_0+Wx$, still with equal frequencies. The two vibrational Hamiltonians $H_i$ and $H_f$ have the same kinetic energy, so $H_i-H_f=\hbar\omega x_0(x-x_c)$. Between an initial state $|m\rangle$ and a final state $|n'\rangle$ of the same total energy,
\begin{equation}
\hbar\omega x_0\langle m|(x-x_c)|n'\rangle
=(E_m-E_{n'})\langle m|n'\rangle=0 .
\end{equation}
Therefore $\langle m|x|n'\rangle=x_c\langle m|n'\rangle$. In this one-mode model the varying coupling acts as the constant $V_0+Wx_c$, its value at the classical crossing, even though the nuclei are quantum.

\textbf{Q.} Then if $V_0=0$, the rate vanishes where the barrier does!

\textbf{A.} For an electron at the band edge it does, since $x_c=0$ there. The rate is proportional to $x_c^2F=2E_bF/\hbar\omega$. With $W$ held fixed and the numbers above, it has maxima at $\lambda=0.37$ and 0.91 eV at 300 K. Between 0.6 and 0.91 eV capture speeds up although the barrier rises. Beyond 0.91 eV the barrier wins, and at 1.6 eV the rate is 4.6\% of that second maximum. So a vanishing barrier does not by itself guarantee fast capture: the coupling at the crossing matters too. These values hold for an electron at the band edge. An electron with kinetic energy $\varepsilon$ has driving energy $\Delta E+\varepsilon$, and its $x_c$ vanishes at $\lambda=\Delta E+\varepsilon$. The thermal spread of $\varepsilon$ at 300 K therefore turns the zero into a dip near 0.65 eV, at a few per cent of the second maximum, and moves both maxima to somewhat larger $\lambda$.

With several modes the zero at $\lambda=\Delta E$ survives if $V$ is proportional to $\sum_j\hbar\omega_jx_{0j}x_j$, the part of $U_i-U_f$ that varies with the lattice coordinates, but not in general. Suppose $V$ also depends linearly on a second mode that is not displaced by capture. That mode can gain or lose one quantum, and the displaced mode then takes up $\Delta E$ minus or plus that quantum, respectively. These processes add positive terms to the rate and fill in the zero.

\section{Against a real device}

\textbf{Q.} How far would you trust the table for a SiC device?

\textbf{A.} For the trend, under the stated conditions; not for the absolute rate of an identified defect. The level depth and phonon energy are rough but reasonable for a deep centre in 4H-SiC. The ends of the $\lambda$ range were chosen to show both branches, and 1.6 eV is large. The electronic coupling is a model value, and $C$ scales with its square. Neutrality is another assumption with a large effect. For an unscreened Coulomb centre with an isotropic mass and permittivity 9.7, the thermally averaged electron density at the defect changes $C$ by a factor of 10 for charge $+1$ and 0.0096 for charge $-1$. An attractive centre with strong lattice coupling can thus capture faster than a neutral one with less.

At $\lambda=1.2$ eV, shifting $\Delta E$ by $-0.05$ or $+0.05$ eV, as a change of gap with temperature might, multiplies the classical $C$ by 0.60 or 1.6. The kinetic energy of the electrons adds to the driving energy and raises it 1.5 times. Phonon energies of 30 and 60 meV give quantum values of $2.5$ and $3.8\times10^{-10}$ cm$^3$/s, against $2.85\times10^{-10}$ at 40 meV. None of these undoes the slowdown between 0.6 and 1.2 eV, though its size changes: with 60 meV phonons it is 12-fold instead of 17-fold, and with 100 meV, near the optical phonons of SiC, only 6-fold. Mass anisotropy changes the mean speed by 2\%, and the electron density is $6\times10^{-4}$ of the effective band density, so degeneracy is negligible.

The golden rule also needs weak electronic coupling. An electron level $kT$ above the band edge would have a width of 0.6 meV, or 1.5\% of a phonon energy, which supports its use for the neutral centre. The width grows as the square root of the energy above the edge, and for charge $+1$ it is about nine times larger. I have assumed a field-free region and rapid vibrational cooling after capture. In a depletion layer the field can heat the carriers and change the rate, and the table does not cover that.

\textbf{Q.} So if I compare two defects, a larger Huang--Rhys factor tells me nothing by itself?

\textbf{A.} Not the direction of the change. Compare $\lambda=S\hbar\omega$ with $\Delta E$ first. If both defects have the same $\Delta E$, more relaxation lowers the barrier as long as $\lambda<\Delta E$ and raises it once $\lambda>\Delta E$. If their $\Delta E$ differ, work out $E_b$ from (\ref{barrier}) for each, but do not rank the rates by the barrier alone. Tunnelling can reverse the order: in the table at 300 K, capture at $\lambda=0.2$ eV is faster than at 1.6 eV, although its barrier is higher and (\ref{classical}) gives the opposite order. At 500 K the prefactor $\lambda^{-1/2}$ alone already brings the two classical rates level. For one mode of unchanged frequency, (\ref{quantum}) includes this effect. Then ask whether the charge and the electronic coupling at the crossing are the same for both defects. If they differ, they can outweigh the barrier.

\section*{Numbers as computed}
\begin{verbatim}
driving energy 0.60 eV; phonon energy 40 meV
temperatures 300 and 500 K; kT at 300 K 25.85 meV
local coupling 0.05 eV; active volume 0.10 nm3
coupling strength M 2.50e-25 eV2 cm3
electron density 1.0e+16 cm-3
masses 0.6, 0.3, 0.3 m0; valleys 3; permittivity 9.7
density-of-states mass 0.378 m0; mean speed 1.786e+07 cm/s
lam(eV) S barrier(eV) C classical, C quantum at 300 K, C quantum at 500 K (cm3/s)
0.2 5.0 0.2000 4.09e-12 3.86e-11 1.29e-10
0.4 10.0 0.0250 2.52e-09 2.56e-09 2.79e-09
0.6 15.0 0.0000 5.41e-09 4.96e-09 4.06e-09
0.9 22.5 0.0250 1.68e-09 1.85e-09 1.96e-09
1.2 30.0 0.0750 2.10e-10 2.85e-10 5.59e-10
1.6 40.0 0.1562 7.85e-12 1.36e-11 7.78e-11
lam(eV) quantum cross-section(cm2) capture time(ns) quantum/classical, 300 K
0.2 2.16e-18 2.59e+03 9.441
0.4 1.43e-16 39.1 1.016
0.6 2.78e-16 20.2 0.917
0.9 1.04e-16 54 1.104
1.2 1.59e-17 351 1.355
1.6 7.63e-19 7.34e+03 1.735
slowdown of quantum C from lam 0.6 to 1.2 eV: 17.42 times
slowdown of quantum C from lam 0.6 to 1.6 eV: 364.0 times
lam of fastest capture, classical 300 K: 0.5747 eV
lam of fastest capture, quantum 300 K: 0.5830 eV
apparent activation of C, 300-500 K, lam 0.6 eV: quantum -13.0 meV, classical -16.5 meV
apparent activation of C, 300-500 K, lam 1.2 eV: quantum 43.6 meV, classical 58.5 meV
apparent activation of C, 300-500 K, lam 1.6 eV: quantum 112.6 meV, classical 139.7 meV
coupling proportional to x: maxima at lam 0.367 and 0.911 eV
same coupling: rate at 1.6 eV / right maximum 0.046
same coupling: rate at 0.6 eV / right maximum 0.0e+00
fixed vertical depth 1.2 eV: barrier zero at lam 0.600 eV
carrier kinetic energy changes classical C by factor 0.963 at lam 0.6 eV
carrier kinetic energy changes classical C by factor 1.488 at lam 1.2 eV
carrier kinetic energy changes classical C by factor 1.701 at lam 1.6 eV
driving energy shift -0.05 eV: classical C factor 0.604 at lam 1.2 eV
driving energy shift +0.05 eV: classical C factor 1.589 at lam 1.2 eV
final stiffness factor 0.8: barrier at lam 1.2 eV 0.0883 eV
phonon 30 meV: quantum C at lam 1.2 eV 2.51e-10 cm3/s
phonon 60 meV: quantum C at lam 1.2 eV 3.80e-10 cm3/s
Coulomb factor, charge +1: 10.32; charge -1: 9.60e-03
mean speed, anisotropic/isotropic mass: 1.0202
electron density / effective band density: 5.72e-04
electronic level width 0.600 meV; width/phonon energy 0.0150
\end{verbatim}
